# Excess heat capacity of a ferroelectric with two Curie points: a program that tests the result

```python
# Result under test: for the Landau free energy per volume
#   G = a P^2/2 + b P^4/4,  a = k (T-T1)(T-T2),  b > 0 constant,
# the excess heat capacity between the Curie points T1 and T2 is
#   dC = T k^2 (3 x^2 - h^2) / b,  x = T - Tm,
# Tm = midpoint, h = half width. It is positive just inside both Curie
# points and negative midway. P = polarization, P0 = its largest value.
# SI units inside; 1 J/(m^3 K) = 1e-3 mJ/(cm^3 K).
import numpy as np
from scipy.constants import epsilon_0, k as k_B
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq, minimize_scalar

T1, T2 = 255.0, 297.0
Tm, h = (T1 + T2) / 2, (T2 - T1) / 2
curie_constant = 2000.0      # K, rough
P0 = 0.25e-2                 # C/m^2, rough
background = 2.5e6           # J/(m^3 K), rough lattice heat capacity
k = 1 / (2 * h * epsilon_0 * curie_constant)
b = k * h**2 / P0**2


def equilibrium(T, b_slope=0.0, sextic=0.0, skew=0.0, field=0.0):
    """Lowest free energy and its polarization, from the equation of state.
    Real parts of all roots serve as trial values; the true minimum is one."""
    x = T - Tm
    A = k * (x**2 - h**2) * (1 + skew * x / h) * P0**2
    B = b * (1 + b_slope * x / h) * P0**4
    C6 = sextic * b * P0**4
    F = field * P0
    p = np.real(np.roots([C6, 0, B, 0, A, -F]))
    G = A * p**2 / 2 + B * p**4 / 4 + C6 * p**6 / 6 - F * p
    i = np.argmin(G)
    return G[i], abs(p[i]) * P0


def numeric_entropy(T, d=0.1, **opt):
    g = [equilibrium(T + j * d, **opt)[0] for j in (-2, -1, 1, 2)]
    return -(g[0] - 8 * g[1] + 8 * g[2] - g[3]) / (12 * d)


def numeric_C(T, d=0.1, **opt):
    g = [equilibrium(T + j * d, **opt)[0] for j in (-2, -1, 0, 1, 2)]
    return -T * (-g[0] + 16*g[1] - 30*g[2] + 16*g[3] - g[4]) / (12 * d**2)


def formula_C(T):
    return T * k**2 * (3 * (T - Tm)**2 - h**2) / b


def formula_S(T):
    x = T - Tm
    return k**2 * x * (x**2 - h**2) / b


scale = formula_C(T2)
# Polarization, entropy and heat capacity against numerical minimization
for T in (255.5, 260.0, 268.0, 276.0, 283.0, 290.0, 296.5):
    P_formula = P0 * np.sqrt(1 - ((T - Tm) / h)**2)
    assert abs(equilibrium(T)[1] / P_formula - 1) < 1e-8
    assert abs(numeric_entropy(T) - formula_S(T)) < 1e-6 * scale
    assert abs(numeric_C(T) - formula_C(T)) < 1e-6 * scale
for T in (250.0, 302.0):
    assert abs(numeric_C(T)) < 1e-6 * scale

# Sign changes and position of the minimum
low_zero = brentq(numeric_C, 257, 275)
high_zero = brentq(numeric_C, 277, 295)
assert abs(low_zero - (Tm - h / np.sqrt(3))) < 1e-4
assert abs(high_zero - (Tm + h / np.sqrt(3))) < 1e-4
x_min = (np.sqrt(Tm**2 + h**2) - Tm) / 3
found = minimize_scalar(numeric_C, bounds=(270, 282), method="bounded",
                        options={"xatol": 1e-6})
assert abs(found.x - Tm - x_min) < 5e-3   # flat minimum limits accuracy

# Both integrals over the ferroelectric range vanish, also with sextic term
nodes, weights = np.polynomial.legendre.leggauss(10)
temps = Tm + h * nodes
for opt in ({}, {"sextic": 0.2}):
    C_nodes = np.array([numeric_C(T, **opt) for T in temps])
    entropy_sum = h * np.sum(weights * C_nodes / temps)
    heat_sum = h * np.sum(weights * C_nodes)
    assert abs(entropy_sum) < 1e-5 * h * scale / Tm
    assert abs(heat_sum) < 1e-5 * h * scale
    P_mid = equilibrium(Tm, **opt)[1]
    assert abs(numeric_C(Tm, **opt) / (-Tm * k * P_mid**2) - 1) < 1e-6

# Curie-Weiss law just above T2 (the parabola makes it approximate)
test_field = 1.0
chi = equilibrium(T2 + 0.5, field=test_field)[1] / (epsilon_0 * test_field)
assert abs(chi * 0.5 / curie_constant - 1) < 0.02
assert background + formula_C(Tm + x_min) > 0

# Changes of the model: the sign pattern must survive each
variants = [
    ("unchanged model", {}),
    ("b rises 20% centre to T2", {"b_slope": 0.2}),
    ("b falls 20% centre to T2", {"b_slope": -0.2}),
    ("sextic weight 20%", {"sextic": 0.2}),
    ("slope of a: -15% at T2, +15% at T1", {"skew": -0.15}),
    ("bias field 10 V/cm", {"field": 1.0e3}),
]
rows = []
for name, opt in variants:
    values = [numeric_C(T, **opt) for T in (T1 + 1, Tm, T2 - 1)]
    assert values[0] > 0 and values[1] < 0 and values[2] > 0
    rows.append((name, values))

# Gaussian fluctuations with dipolar stiffness D and gradient coefficient g
eps_b = 10.0                 # rough background permittivity
D = 1 / (epsilon_0 * eps_b)


def loop(r, g):
    return np.arcsinh(np.sqrt(D / r)) / (8 * np.pi * g**1.5 * np.sqrt(D))


def fluctuation_C(reach):
    g = T2 / (epsilon_0 * curie_constant) * reach**2
    T = T2 - 1
    r = -2 * k * (T - T1) * (T - T2)
    r_slope = -4 * k * (T - Tm)
    edge = k_B * T**2 * r_slope**2 * loop(r, g) / 2
    r_mid = 2 * k * h**2
    area = r_mid * quad(lambda u: loop(u * r_mid, g), 0, 1)[0]
    middle = k_B * Tm**2 * (-4 * k) * area / 2
    return g, r, edge, middle


g1, r1, edge1, mid1 = fluctuation_C(1e-9)
g2, r2, edge2, mid2 = fluctuation_C(2e-9)
ratio = D / r1
# wave number q = sqrt(r/g) tan(phi), mu = cosine to the polar axis
integral = dblquad(lambda mu, phi: np.sin(phi)**2
                   / (1 + ratio * mu**2 * np.cos(phi)**2)**2,
                   0, np.pi / 2, 0, 1)[0]
direct = integral / (2 * np.pi**2 * np.sqrt(r1) * g1**1.5)
assert abs(direct / loop(r1, g1) - 1) < 1e-5

m = 1e-3                     # J/(m^3 K) to mJ/(cm^3 K)
print(f"Curie points T1, T2: {T1:.0f}, {T2:.0f} K")
print(f"midpoint Tm, half width h: {Tm:.0f}, {h:.0f} K")
print(f"Curie constant (rough input): {curie_constant:.0f} K")
print(f"largest polarization P0 (rough input): {P0*100:.2f} uC/cm2")
print(f"k = {k:.4e} J m/(C^2 K^2)")
print(f"b = {b:.4e} J m^5/C^4")
print(f"a at midpoint = {-k*h**2:.4e} J m/C^2")
print(f"k^2 h^2/b = {k**2*h**2/b:.4f} J/(m^3 K^2)")
print(f"free energy gain at midpoint = {equilibrium(Tm)[0]*m:.4f} mJ/cm3")
print(f"excess C inside T1 (limit) = {formula_C(T1)*m:.3f} mJ/(cm3 K)")
print(f"excess C at midpoint = {formula_C(Tm)*m:.3f} mJ/(cm3 K)")
print(f"excess C inside T2 (limit) = {formula_C(T2)*m:.3f} mJ/(cm3 K)")
print(f"sign changes at {low_zero:.2f} and {high_zero:.2f} K")
print(f"width of each positive region = {h*(1-1/np.sqrt(3)):.2f} K")
print(f"minimum lies above midpoint by {x_min:.3f} K")
print("T (K), P (uC/cm2), excess S and excess C (mJ/(cm3 K)):")
for T in (260.0, low_zero, 270.0, 276.0, 282.0, high_zero, 292.0):
    print(f"  {T:.2f}  {equilibrium(T)[1]*100:.4f}"
          f"  {numeric_entropy(T)*m:+.4f}  {numeric_C(T)*m:+.3f}")
print(f"lattice heat capacity (rough input) = {background*m:.0f} mJ/(cm3 K)")
print(f"excess/lattice inside T2 = {100*formula_C(T2)/background:.3f} %")
print(f"excess/lattice midway = {100*formula_C(Tm)/background:.3f} %")
print("excess C at T1+1 K, Tm, T2-1 K in mJ/(cm3 K):")
for name, v in rows:
    print(f"  {name}: {v[0]*m:+.3f}, {v[1]*m:+.3f}, {v[2]*m:+.3f}")
print(f"background permittivity (rough input) = {eps_b:.0f}")
print("fluctuation part of C, no cutoff in q, at T2-1 K (leading term) and Tm in mJ/(cm3 K):")
print(f"  range 1 nm: {edge1*m:+.2f}, {mid1*m:+.2f}")
print(f"  range 2 nm: {edge2*m:+.2f}, {mid2*m:+.2f}")
print("tests ok")
```

It prints:

```
Curie points T1, T2: 255, 297 K
midpoint Tm, half width h: 276, 21 K
Curie constant (rough input): 2000 K
largest polarization P0 (rough input): 0.25 uC/cm2
k = 1.3445e+06 J m/(C^2 K^2)
b = 9.4870e+13 J m^5/C^4
a at midpoint = -5.9294e+08 J m/C^2
k^2 h^2/b = 8.4033 J/(m^3 K^2)
free energy gain at midpoint = -0.9265 mJ/cm3
excess C inside T1 (limit) = 4.286 mJ/(cm3 K)
excess C at midpoint = -2.319 mJ/(cm3 K)
excess C inside T2 (limit) = 4.992 mJ/(cm3 K)
sign changes at 263.88 and 288.12 K
width of each positive region = 8.88 K
minimum lies above midpoint by 0.266 K
T (K), P (uC/cm2), excess S and excess C (mJ/(cm3 K)):
  260.00  0.1619  +0.0564  +1.620
  263.88  0.2041  +0.0679  +0.000
  270.00  0.2396  +0.0463  -1.713
  276.00  0.2500  +0.0000  -2.319
  282.00  0.2396  -0.0463  -1.789
  288.12  0.2041  -0.0679  +0.000
  292.00  0.1619  -0.0564  +1.819
lattice heat capacity (rough input) = 2500 mJ/(cm3 K)
excess/lattice inside T2 = 0.200 %
excess/lattice midway = -0.093 %
excess C at T1+1 K, Tm, T2-1 K in mJ/(cm3 K):
  unchanged model: +3.703, -2.319, +4.281
  b rises 20% centre to T2: +4.458, -2.273, +3.658
  b falls 20% centre to T2: +3.164, -2.273, +5.155
  sextic weight 20%: +3.569, -1.981, +4.126
  slope of a: -15% at T2, +15% at T1: +4.706, -2.293, +3.259
  bias field 10 V/cm: +3.653, -2.321, +4.224
background permittivity (rough input) = 10
fluctuation part of C, no cutoff in q, at T2-1 K (leading term) and Tm in mJ/(cm3 K):
  range 1 nm: +3.63, -1.35
  range 2 nm: +0.45, -0.17
tests ok
```
